**Spin helix at equal Rashba and Dresselhaus couplings: wavevector, conservation and limits**

For equal couplings $\alpha=\beta$ and effective mass $m$, the helix wavevector is $Q=4m\alpha/\hbar^2$ along [110], and phonons whose vertex depends on electron position only cannot relax it. The program asserts the gauge identity symbolically and the degeneracy of the shifted spin branches from the original Pauli matrices. It evolves one electron coupled to two quantized phonon modes and asserts that the helix amplitude stays fixed while the momentum changes; unequal couplings or a phonon-modulated mass must break this. A spin kinetic equation, minimized over a two-dimensional wavevector, must find $Q$ to within one part in ten thousand. The weak-precession decay laws for other wavevectors, for unequal couplings and for the cubic Dresselhaus term are asserted to 1%. For the model well at 77 K the output shows a helix period of 4.27 μm. The lifetimes use the collision time given by the mobility, 1.19 ps, and leave out electron-electron collisions, which can be faster and would lengthen them. On this basis uniform spin lives 14.9 ps without the cubic term, the ideal helix rate is zero to rounding, and the cubic term limits the helix lifetime to 0.64 ns. The spin-flip phonon time is printed as an order-of-magnitude estimate and is not tested.

## Numerical verification

```python
"""
Persistent spin helix in a 001 quantum well with equal Rashba (alpha) and
linear Dresselhaus (beta) couplings.
  H = hbar^2 k^2/2m + alpha (ky sx - kx sy) + beta (kx sx - ky sy)
Result under test: for alpha = beta the helix wavevector is
  Q = 4 m alpha / hbar^2 along [110],
and phonon scattering whose vertex depends on position only cannot relax it.
Symbols: k wavevector, tau momentum relaxation time, D diffusion constant,
gamma cubic Dresselhaus constant (magnitude), plus/minus axes = [110], [1-10].
Working units of the kinetic part: nm, ps, meV.
"""
from functools import reduce
import numpy as np
import sympy as sp
from scipy import constants as const, sparse
from scipy.optimize import minimize
from scipy.sparse.linalg import expm_multiply

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
spin_axis = (sx - sy) / np.sqrt(2)
_, spinors = np.linalg.eigh(spin_axis)
chi_minus, chi_plus = spinors[:, 0], spinors[:, 1]
diagonal = np.array([1.0, 1.0]) / np.sqrt(2)

# ---------- example parameters ----------
mass_ratio = 0.07
alpha = 0.40            # meV nm, equal to beta
density_cm2 = 2e11
mobility_cm2 = 3e4
temperature = 77.0      # K
gamma = 10.0            # meV nm^3
gap, split_off = 1500.0, 300.0   # meV, rough, for the size estimates

mass = mass_ratio * const.m_e
meV = 1e-3 * const.e
hbar = const.hbar / meV * 1e12                    # meV ps
h2m = const.hbar**2 / mass / meV * 1e18           # hbar^2/m, meV nm^2
Q = 4 * mass * (alpha * meV * 1e-9) / const.hbar**2 * 1e-9   # 1/nm
tau = mass * mobility_cm2 * 1e-4 / const.e * 1e12            # ps
kT = const.k * temperature / meV
kF = np.sqrt(2 * np.pi * density_cm2 * 1e-14)
EF = h2m * kF**2 / 2

# ---------- gauge identity, symbolic ----------
x = sp.symbols('x', real=True)
hb, ms, al = sp.symbols('hb ms al', positive=True)
f = sp.Function('f')(x)
for s in (1, -1):
    phase = sp.exp(-sp.I * s * (4 * ms * al / hb**2) * x / 2)
    psi = phase * f
    left = -hb**2 / (2 * ms) * sp.diff(psi, x, 2) - 2 * sp.I * al * s * sp.diff(psi, x)
    right = phase * (-hb**2 / (2 * ms) * sp.diff(f, x, 2) - 2 * ms * al**2 / hb**2 * f)
    assert sp.simplify(sp.expand((left - right) / phase)) == 0

# ---------- shifted branches from the original Hamiltonian ----------
def hamiltonian(k):
    return (h2m * (k @ k) / 2 * np.eye(2) + alpha * (k[1] * sx - k[0] * sy)
            + alpha * (k[0] * sx - k[1] * sy))

rng = np.random.default_rng(1)
branch_error = 0.0
for k in rng.normal(0, kF, (50, 2)):
    energy = (chi_plus.conj() @ hamiltonian(k) @ chi_plus).real
    r1 = hamiltonian(k) @ chi_plus - energy * chi_plus
    r2 = hamiltonian(k + Q * diagonal) @ chi_minus - energy * chi_minus
    branch_error = max(branch_error, np.abs(r1).max(), np.abs(r2).max())
assert branch_error < 1e-10

# ---------- quantum electron + two quantized phonon modes ----------
# Dimensionless: hbar = m = 1 and box wavevector 1; alpha + beta = 1 gives Q = 2.
def evolve(a, b, g, eta):
    """Helix amplitude (1 at start) and mean momentum along [110] at t=0,2,..,8.
    g: position-only vertex; eta: phonon modulation of the inverse mass."""
    n_p, n_m, n_ph = 21, 7, 3
    def op(*factors):
        return reduce(lambda u, v: sparse.kron(u, v, format='csr'), factors)
    def shift(n, m):
        return sparse.eye(n, k=-m, format='csr')
    ip, im, i2, ib = (sparse.identity(n) for n in (n_p, n_m, 2, n_ph))
    kp = op(sparse.diags(np.arange(n_p) - n_p // 2.0), im, i2, ib, ib)
    km = op(ip, sparse.diags(np.arange(n_m) - n_m // 2.0), i2, ib, ib)
    kx, ky = (kp + km) / np.sqrt(2), (kp - km) / np.sqrt(2)
    SX, SY = op(ip, im, sx, ib, ib), op(ip, im, sy, ib, ib)
    lower = np.diag(np.sqrt(np.arange(1.0, n_ph)), 1)
    number = np.diag(np.arange(float(n_ph)))
    X1 = op(ip, im, i2, lower + lower.T, ib)
    X2 = op(ip, im, i2, ib, lower + lower.T)
    T1 = op(shift(n_p, 1), shift(n_m, 1), i2, ib, ib)
    T2 = op(shift(n_p, 2), shift(n_m, -1), i2, ib, ib)
    wave1, wave2 = (T1 + T1.T) / 2, (T2 - T2.T) / 2j
    H = (kp @ kp + km @ km) / 2 + a * (ky @ SX - kx @ SY) + b * (kx @ SX - ky @ SY)
    H = H + 1.0 * op(ip, im, i2, number, ib) + 1.5 * op(ip, im, i2, ib, number)
    H = H + g * (wave1 @ X1 + wave2 @ X2) + eta / 2 * (kp @ wave1 @ kp @ X1)
    H = H.tocsc()
    assert abs(H - H.conj().T).max() < 1e-12
    helix = op(shift(n_p, 2), im, np.outer(chi_minus, chi_plus.conj()), ib, ib)
    def unit(n, i):
        return np.eye(n)[i]
    def state(k_plus, chi):
        parts = (unit(n_p, k_plus + n_p // 2), unit(n_m, 1 + n_m // 2), chi,
                 unit(n_ph, 1), unit(n_ph, 1))
        return reduce(np.kron, parts)
    psi = (state(0, chi_plus) + state(2, chi_minus)) / np.sqrt(2)
    amp, mom = [], []
    for step in range(5):
        amp.append(2 * np.vdot(psi, helix @ psi))
        mom.append(np.vdot(psi, kp @ psi).real)
        if step < 4:
            psi = expm_multiply(-2j * H, psi)
    return np.array(amp), np.array(mom)

amp_ideal, mom_ideal = evolve(0.5, 0.5, 0.4, 0.0)
amp_mismatch, _ = evolve(0.35, 0.65, 0.4, 0.0)
amp_massmod, _ = evolve(0.5, 0.5, 0.4, 0.3)
drift_ideal = np.abs(amp_ideal - amp_ideal[0]).max()
assert drift_ideal < 1e-7
assert np.abs(mom_ideal - mom_ideal[0]).max() > 0.1
assert np.abs(amp_mismatch - amp_mismatch[0]).max() > 0.05
assert np.abs(amp_massmod - amp_massmod[0]).max() > 0.05

# ---------- spin kinetic equation ----------
def transverse_rate(q, k_nodes, weights, a, b_linear, cubic, t_relax, n_angle=16):
    """Slowest decay rate (1/ps) of spin transverse to the precession axis.
    Collisions randomize direction and redistribute energy thermally."""
    theta = 2 * np.pi * np.arange(n_angle) / n_angle
    k = np.repeat(k_nodes, n_angle)
    w = np.repeat(weights, n_angle) / n_angle
    kx = k * np.tile(np.cos(theta), len(k_nodes))
    ky = k * np.tile(np.sin(theta), len(k_nodes))
    ox = 2 / hbar * (a * ky + b_linear * kx - cubic * kx * ky**2)
    oy = 2 / hbar * (-a * kx - b_linear * ky + cubic * ky * kx**2)
    n = len(k)
    M = np.kron(np.outer(w, np.ones(n)), np.eye(3)).astype(complex) / t_relax
    stream = -1j * (q[0] * kx + q[1] * ky) * h2m / hbar - 1 / t_relax
    for i in range(n):
        cross = np.array([[0, 0, oy[i]], [0, 0, -ox[i]], [-oy[i], ox[i], 0]])
        M[3*i:3*i+3, 3*i:3*i+3] += stream[i] * np.eye(3) + cross
    values, vectors = np.linalg.eig(M)
    total = vectors.reshape(n, 3, -1).sum(axis=0)
    along = np.abs(total[0] - total[1])**2 / 2
    chosen = along < 0.5 * (np.abs(total)**2).sum(axis=0)
    return (-values.real[chosen]).min()

one_k, one_w = np.array([kF]), np.array([1.0])
search = minimize(lambda q: transverse_rate(q * 1e-3, one_k, one_w, alpha, alpha, 0, tau),
                  [0.3, 0.0], method='Nelder-Mead',
                  options={'xatol': 1e-7, 'fatol': 1e-14, 'maxiter': 400})
q_found = search.x * 1e-3
assert np.linalg.norm(q_found - Q * diagonal) < 1e-4 * Q

# weak-precession laws at one energy
t_short = 0.03 * hbar / (4 * alpha * kF)
D_short = (h2m * kF / hbar)**2 * t_short / 2
for fraction in (0.0, 0.5):
    rate = transverse_rate(fraction * Q * diagonal, one_k, one_w, alpha, alpha, 0, t_short)
    assert abs(rate / (D_short * ((1 - fraction) * Q)**2) - 1) < 0.01
delta = 0.1 * alpha
mismatch_num = transverse_rate(Q * diagonal, one_k, one_w, alpha - delta / 2,
                               alpha + delta / 2, 0, t_short)
mismatch_ratio = mismatch_num / (delta**2 * kF**2 * t_short / hbar**2)
assert abs(mismatch_ratio - 1) < 0.01
beta3 = gamma * kF**2 / 4
cubic_num = transverse_rate(Q * diagonal, one_k, one_w, alpha, alpha + beta3, gamma, t_short)
cubic_ratio = cubic_num / (3 * beta3**2 * kF**2 * t_short / hbar**2)
assert abs(cubic_ratio - 1) < 0.01

# ---------- thermal example ----------
chem = kT * np.log(np.expm1(EF / kT))
def thermal_nodes(n):
    """Nodes for the weight -df/dE, using the occupation f as variable."""
    t, w = np.polynomial.legendre.leggauss(n)
    t, w = (t + 1) / 2, w / 2
    occupation = t**3 / (1 + np.exp(-chem / kT))
    energy = chem + kT * np.log(1 / occupation - 1)
    return np.sqrt(2 * energy / h2m), 3 * t**2 * w

def cubic_rate(n, n_angle):
    k, w = thermal_nodes(n)
    k2_mean = (w @ k**4) / (w @ k**2)
    b1 = alpha + gamma * k2_mean / 4
    return transverse_rate(Q * diagonal, k, w, alpha, b1, gamma, tau, n_angle), b1

k_th, w_th = thermal_nodes(8)
assert abs(w_th.sum() - 1) < 1e-12
E_mean = w_th @ (h2m * k_th**2 / 2)
assert abs(E_mean / (EF * (1 + np.exp(-chem / kT))) - 1) < 0.01
D = (w_th @ (h2m * k_th / hbar)**2) * tau / 2
ideal_rates = [transverse_rate(Q * diagonal, k_th, w_th, alpha, alpha, 0, t, 12)
               for t in (tau, tau / 10)]
assert max(abs(r) for r in ideal_rates) < 1e-9
uniform_rate = transverse_rate(np.zeros(2), k_th, w_th, alpha, alpha, 0, tau, 12)
assert uniform_rate > 1e-3
tenth_rate = transverse_rate(Q * diagonal, k_th, w_th, 0.95 * alpha, 1.05 * alpha, 0, tau, 12)
rate_coarse, _ = cubic_rate(8, 12)
rate_fine, beta1 = cubic_rate(13, 16)
shift_percent = 100 * abs(rate_coarse / rate_fine - 1)
assert shift_percent < 2
kz2 = beta1 / gamma
width = np.pi / np.sqrt(kz2)
subband = 3 * h2m * kz2 / 2
mixing = split_off / (gap + split_off) * E_mean / gap
flip_time = tau / mixing**2

# ---------- output ----------
def show(label, value, unit='', fmt='.4g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

print("INPUTS (round model values)")
show("effective mass", mass_ratio, "m0")
show("alpha = beta", alpha, "meV nm")
show("electron density", density_cm2, "cm^-2")
show("mobility", mobility_cm2, "cm2/Vs")
show("temperature", temperature, "K")
show("cubic Dresselhaus constant |gamma|", gamma, "meV nm^3")
show("band gap for estimates", gap, "meV")
show("split-off energy for estimates", split_off, "meV")
print("HELIX")
show("Q from formula", Q * 1e3, "1/um", '.5f')
show("Q from kinetic search, length", np.linalg.norm(q_found) * 1e3, "1/um", '.5f')
show("Q from kinetic search, angle to [100]", np.degrees(np.arctan2(q_found[1], q_found[0])), "deg", '.3f')
show("helix period 2 pi/Q", 2 * np.pi / Q * 1e-3, "um")
show("gauge energy shift 2 m alpha^2/hbar^2", 2 * alpha**2 / h2m * 1e3, "ueV")
show("largest branch-degeneracy error", branch_error, "meV", '.1e')
print("QUANTUM TEST (dimensionless, times 0 2 4 6 8)")
print("mean momentum along [110]:", np.round(mom_ideal, 3))
print("helix amplitude, alpha=beta:", np.round(np.abs(amp_ideal), 6))
show("largest drift of helix amplitude", drift_ideal, "", '.1e')
print("amplitude, alpha=0.35 beta=0.65:", np.round(np.abs(amp_mismatch), 3))
print("amplitude, phonon-modulated mass:", np.round(np.abs(amp_massmod), 3))
print("EXAMPLE SCALES")
show("Fermi wavevector", kF, "1/nm")
show("Fermi energy at zero temperature", EF, "meV")
show("thermal energy kT", kT, "meV")
show("chemical potential", chem, "meV")
show("mean carrier energy (weight -df/dE)", E_mean, "meV")
show("momentum relaxation time", tau, "ps")
show("largest spin splitting at kF", 4 * alpha * kF, "meV")
show("precession angle per tau at kF", 4 * alpha * kF * tau / hbar, "rad")
show("diffusion constant", D * 1e-2, "cm2/s")
print("LIFETIMES")
show("uniform transverse spin, 1/(D Q^2)", 1 / (D * Q**2), "ps")
show("uniform transverse spin, kinetic", 1 / uniform_rate, "ps")
show("ideal helix rate, kinetic, magnitude", abs(ideal_rates[0]), "1/ps", '.1e')
show("same with tau ten times shorter", abs(ideal_rates[1]), "1/ps", '.1e')
show("helix with 10% mismatch of couplings", 1e-3 / tenth_rate, "ns")
show("helix with cubic term", 1e-3 / rate_fine, "ns")
show("convergence shift of cubic result", shift_percent, "%", '.2f')
show("mismatch law, numeric/formula", mismatch_ratio, "", '.4f')
show("cubic law, numeric/formula", cubic_ratio, "", '.4f')
print("SIZE OF NEGLECTED EFFECTS")
show("beta3 at kF", beta3, "meV nm")
show("bare linear Dresselhaus coupling needed", beta1, "meV nm")
show("matching hard-wall well width", width, "nm")
show("second subband above first", subband, "meV")
show("mean energy / band gap (nonparabolicity)", E_mean / gap, "", '.2g')
show("spin-flip phonon time, order of magnitude", flip_time * 1e-3, "ns", '.1g')
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (round model values)
effective mass: 0.07 m0
alpha = beta: 0.4 meV nm
electron density: 2e+11 cm^-2
mobility: 3e+04 cm2/Vs
temperature: 77 K
cubic Dresselhaus constant |gamma|: 10 meV nm^3
band gap for estimates: 1500 meV
split-off energy for estimates: 300 meV
HELIX
Q from formula: 1.46982 1/um
Q from kinetic search, length: 1.46982 1/um
Q from kinetic search, angle to [100]: 45.000 deg
helix period 2 pi/Q: 4.275 um
gauge energy shift 2 m alpha^2/hbar^2: 0.294 ueV
largest branch-degeneracy error: 2.0e-14 meV
QUANTUM TEST (dimensionless, times 0 2 4 6 8)
mean momentum along [110]: [ 1.     0.527 -0.459 -0.56   0.052]
helix amplitude, alpha=beta: [1. 1. 1. 1. 1.]
largest drift of helix amplitude: 9.1e-13
amplitude, alpha=0.35 beta=0.65: [1.    0.828 0.534 0.361 0.156]
amplitude, phonon-modulated mass: [1.    0.765 0.424 0.247 0.378]
EXAMPLE SCALES
Fermi wavevector: 0.1121 1/nm
Fermi energy at zero temperature: 6.84 meV
thermal energy kT: 6.635 meV
chemical potential: 3.912 meV
mean carrier energy (weight -df/dE): 10.63 meV
momentum relaxation time: 1.194 ps
largest spin splitting at kF: 0.1794 meV
precession angle per tau at kF: 0.3254 rad
diffusion constant: 319 cm2/s
LIFETIMES
uniform transverse spin, 1/(D Q^2): 14.51 ps
uniform transverse spin, kinetic: 14.92 ps
ideal helix rate, kinetic, magnitude: 8.0e-16 1/ps
same with tau ten times shorter: 3.7e-15 1/ps
helix with 10% mismatch of couplings: 12.31 ns
helix with cubic term: 0.6396 ns
convergence shift of cubic result: 0.16 %
mismatch law, numeric/formula: 0.9995
cubic law, numeric/formula: 0.9998
SIZE OF NEGLECTED EFFECTS
beta3 at kF: 0.03142 meV nm
bare linear Dresselhaus coupling needed: 0.4784 meV nm
matching hard-wall well width: 14.36 nm
second subband above first: 78.12 meV
mean energy / band gap (nonparabolicity): 0.0071
spin-flip phonon time, order of magnitude: 9e+02 ns
ALL CHECKS PASSED
```
